# Estimating the lattice self-diffusion energy of copper from its melting temperature: test program

```python
"""
Result under test: the empirical rule Q = 18 kB Tm gives about 2.1 eV for
lattice self-diffusion in copper.
Q  : activation energy, minus the slope of ln D against 1/(kB T)
Tm : absolute melting temperature;  D : diffusivity;  D0 : its prefactor
The meaning of Q (vacancy formation energy plus migration energy) is tested
on a generic fcc vacancy model with round energies that are not copper data.
The coefficient 18 is empirical and is an input, not a result.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

kB = const.k / const.e                     # eV/K


# ---------- generic vacancy model ----------
E_form, E_mig = 1.0, 0.8                   # eV, round model values
n_atoms = 10**6


def vacancy_fraction(T):
    """Mean vacancy fraction from an explicit sum over vacancy numbers."""
    q = np.exp(-E_form / (kB * T))
    n = np.arange(1, 501)
    ratios = q * (n_atoms + n) / n         # successive terms of C(M+n,n) q^n
    weights = np.concatenate(([1.0], np.cumprod(ratios)))
    mean_n = np.sum(np.arange(501) * weights) / np.sum(weights)
    return mean_n / (n_atoms + mean_n)


def jump_rate(T):
    """One-way thermal flux over a cosine barrier; mass and length are 1."""
    kT = kB * T

    def boltzmann(x):
        return np.exp(-0.5 * E_mig * (1 - np.cos(2 * np.pi * x)) / kT)

    well = quad(boltzmann, -0.5, 0.5, epsabs=1e-12, epsrel=1e-11)[0]
    return np.sqrt(kT / (2 * np.pi)) * np.exp(-E_mig / kT) / well


T_model = 1000.0
x_sum = vacancy_fraction(T_model)
x_formula = np.exp(-E_form / (kB * T_model))
assert abs(x_sum / x_formula - 1) < 1e-5   # finite number of atoms

w_flux = jump_rate(T_model)
attempt_frequency = np.sqrt(E_mig / 2)     # small oscillations in the well
w_harmonic = attempt_frequency * np.exp(-E_mig / (kB * T_model))
assert abs(w_flux / w_harmonic - 1) < 0.05  # anharmonic well, order kT/E_mig

# fcc jumps, cubic lattice constant 1: diffusivity from decay of a long wave
jumps = np.array([v for v in itertools.product((-0.5, 0, 0.5), repeat=3)
                  if np.count_nonzero(v) == 2])
assert len(jumps) == 12
direction = np.array([1.0, 2.0, 3.0]) / np.sqrt(14.0)
k_wave = 1e-3
decay = np.sum(2 * np.sin(0.5 * k_wave * (jumps @ direction))**2)
D_wave = decay / k_wave**2                 # in units a^2 w
msd_rate = np.sum(jumps**2)                # in units a^2 w
assert abs(D_wave - 1) < 1e-5              # finite wavelength
assert abs(msd_rate / (6 * D_wave) - 1) < 1e-5

# slope of ln D from the counted vacancies and integrated jump rates
T_low, T_high = 900.0, 1100.0
D_low = D_wave * vacancy_fraction(T_low) * jump_rate(T_low)
D_high = D_wave * vacancy_fraction(T_high) * jump_rate(T_high)
Q_slope = np.log(D_high / D_low) / (1 / (kB * T_low) - 1 / (kB * T_high))
assert abs(Q_slope / (E_form + E_mig) - 1) < 0.01  # anharmonic well

# ---------- estimate for copper ----------
T_melt = 1357.77                           # K, input
coefficient = 18.0                         # empirical input
kT_melt = kB * T_melt
Q = coefficient * kT_melt
Q_molar = coefficient * const.R * T_melt   # J/mol
faraday = const.N_A * const.e              # C/mol
assert abs(Q_molar / faraday / Q - 1) < 1e-8
assert abs(Q - 2.1) < 0.05                 # agrees to two figures

# ---------- consequence at chip temperature ----------
D0 = 0.1                                   # cm^2/s, round input
T_chip = const.convert_temperature(100.0, 'Celsius', 'Kelvin')
years = 10.0
time = years * const.year                  # s
spacing = 0.26                             # nm, rough input


def diffusivity(T, energy):
    return D0 * np.exp(-energy / (kB * T))


D_melt = diffusivity(T_melt, Q)
D_chip = diffusivity(T_chip, Q)
Q_17, Q_19 = 17 * kT_melt, 19 * kT_melt
factor_chip = diffusivity(T_chip, Q_17) / D_chip
factor_melt = diffusivity(T_melt, Q_17) / D_melt
assert abs(factor_chip / np.exp(T_melt / T_chip) - 1) < 1e-8
rms_nm = np.sqrt(6 * D_chip * time) * 1e7  # cm to nm
jumps_per_atom = (rms_nm / spacing)**2
assert rms_nm < 0.01 * spacing             # lattice motion is negligible

print("GENERIC VACANCY MODEL (not copper)")
print(f"formation energy: {E_form:.1f} eV")
print(f"migration energy: {E_mig:.1f} eV")
print(f"model temperature: {T_model:.0f} K")
print(f"vacancy fraction, explicit sum: {x_sum:.4e}")
print(f"vacancy fraction, exponential: {x_formula:.4e}")
print(f"jump rate, flux / harmonic: {w_flux / w_harmonic:.4f}")
print(f"vacancy diffusivity / (a^2 w): {D_wave:.6f}")
print(f"slope taken between: {T_low:.0f} and {T_high:.0f} K")
print(f"activation energy from slope: {Q_slope:.4f} eV")
print(f"formation plus migration: {E_form + E_mig:.4f} eV")
print("COPPER ESTIMATE")
print(f"Boltzmann constant: {kB:.6e} eV/K")
print(f"melting temperature: {T_melt:.2f} K")
print(f"kB Tm: {kT_melt:.4f} eV")
print(f"empirical coefficient: {coefficient:.0f}")
print(f"estimated Q: {Q:.3f} eV per atom")
print(f"estimated Q, rounded: {Q:.1f} eV per atom")
print(f"estimated Q per mole: {Q_molar / 1000:.0f} kJ/mol")
print(f"Q with coefficient 17: {Q_17:.2f} eV")
print(f"Q with coefficient 19: {Q_19:.2f} eV")
print("CONSEQUENCE FOR AN INTERCONNECT")
print(f"chosen prefactor D0: {D0:.1f} cm^2/s")
print(f"exp(-Q/kB Tm): {D_melt / D0:.2e}")
print(f"D at melting: {D_melt:.1e} cm^2/s")
print(f"chip temperature: {T_chip:.2f} K")
print(f"kB T at chip temperature: {kB * T_chip:.5f} eV")
print(f"Q/(kB T) at chip temperature: {Q / (kB * T_chip):.1f}")
print(f"D at chip temperature: {D_chip:.1e} cm^2/s")
print(f"D(17)/D(18) at melting: {factor_melt:.2f}")
print(f"D(17)/D(18) at chip temperature: {factor_chip:.0f}")
print(f"time: {years:.0f} years = {time:.2e} s")
print(f"rms displacement in that time: {rms_nm:.1e} nm")
print(f"rough neighbour distance: {spacing:.2f} nm")
print(f"mean jumps per atom in that time: {jumps_per_atom:.0e}")
print("every check passed")
```

Output:

```
GENERIC VACANCY MODEL (not copper)
formation energy: 1.0 eV
migration energy: 0.8 eV
model temperature: 1000 K
vacancy fraction, explicit sum: 9.1248e-06
vacancy fraction, exponential: 9.1248e-06
jump rate, flux / harmonic: 0.9695
vacancy diffusivity / (a^2 w): 1.000000
slope taken between: 900 and 1100 K
activation energy from slope: 1.7969 eV
formation plus migration: 1.8000 eV
COPPER ESTIMATE
Boltzmann constant: 8.617333e-05 eV/K
melting temperature: 1357.77 K
kB Tm: 0.1170 eV
empirical coefficient: 18
estimated Q: 2.106 eV per atom
estimated Q, rounded: 2.1 eV per atom
estimated Q per mole: 203 kJ/mol
Q with coefficient 17: 1.99 eV
Q with coefficient 19: 2.22 eV
CONSEQUENCE FOR AN INTERCONNECT
chosen prefactor D0: 0.1 cm^2/s
exp(-Q/kB Tm): 1.52e-08
D at melting: 1.5e-09 cm^2/s
chip temperature: 373.15 K
kB T at chip temperature: 0.03216 eV
Q/(kB T) at chip temperature: 65.5
D at chip temperature: 3.6e-30 cm^2/s
D(17)/D(18) at melting: 2.72
D(17)/D(18) at chip temperature: 38
time: 10 years = 3.15e+08 s
rms displacement in that time: 8.2e-04 nm
rough neighbour distance: 0.26 nm
mean jumps per atom in that time: 1e-05
every check passed
```
